Dislocation density that relaxes a diffusion gradient

A dopant that changes the lattice spacing puts a misfit into a diffused layer. Complete relief of this misfit in one in-plane direction fixes how many dislocations the layer needs, and at what depth. To first order in the misfit, the least density at depth x is

  ρ(x) = |β C′(x)| / b,

and for a concentration that falls steadily from Cs at the surface to zero in the bulk, the number of lines per unit length of surface is

  N = |β| Cs / b.

Conventions

• x is the depth, with x = 0 at the surface. The directions y and z lie in the surface plane. Misfit is relieved along y by straight dislocation lines that run along z.
• C(x) is the concentration of dissolved phosphorus, in atoms per volume. Cs = C(0), and C′ = dC/dx.
• β is the linear misfit coefficient, a volume. The stress-free lattice of the doped crystal differs from the undoped one by the strain βC, equal in all three directions. A negative β means contraction.
• ρ is the number of lines that pierce unit area of the x–y plane.
• b > 0 is the magnitude of the Burgers vector component along y, the in-plane misfit component.

Premises

1. C depends on depth alone and vanishes in the bulk.
2. The undoped bulk is stress-free and sets the lateral length. A block of length L along y has this length at every depth, and the lattice planes parallel to the surface stay flat on average.
3. Complete relief means that the elastic strain along y, averaged over a long distance in y, is zero at every depth.
4. Lattice planes end inside the crystal at dislocations alone. The Burgers vector components along x and z average to zero in each thin layer, so the array produces no net tilt or twist.
5. |βC| is much smaller than 1.

Step 1: count the lattice planes at each depth

Take the lattice planes perpendicular to y, with spacing d₀ in the undoped crystal. By the definition of β, their stress-free spacing at depth x is

  d(x) = d₀ [1 + βC(x)].

Complete relief gives the planes this spacing on average. The block has length L at every depth, so the number of planes that cross it is

  n(x) = L / d(x) = L / {d₀ [1 + βC(x)]}.

If β is negative, a doped layer holds more planes than the bulk below it.

Step 2: turn the change of the count into dislocations

Between x and x + dx the count changes by n′(x) dx, where

  n′(x) = −(L/d₀) βC′(x) / [1 + βC(x)]².

By premise 4, each plane that is lost or gained ends at a dislocation. A line with misfit component b ends b/d₀ planes, because a circuit around it fails to close by b along y, which is b/d₀ plane spacings.

The area between the two depths is L dx. If all lines in it have the same sign, it holds ρL dx lines, and these end ρL dx · b/d₀ planes. Equating this to |n′| dx gives

  ρ(x) = |βC′(x)| / {b [1 + βC(x)]²}.

Lines of opposite sign would cancel in the count of planes but add to the count of lines. The expression is therefore the least density that gives complete relief.

Since 1/(1 + βC)² = 1 − 2βC + …, the first-order result is

  ρ(x) = |βC′(x)| / b.

The gradient sets the density. A uniformly doped region needs no lines inside it, however high its concentration.

Step 3: check the sign and the elastic strain

Let β be negative and let C fall with depth. The count of planes then rises towards the surface, so the extra half-planes lie on the surface side of their lines. At depth x, the lines below have inserted the following length of material per unit length:

  b ∫ₓ^∞ ρ(x′) dx′ = |β| ∫ₓ^∞ [−C′(x′)] dx′ = |β| C(x).

The stress-free length of the layer has changed by the fraction βC = −|β|C through doping and by +|β|C through the inserted planes. The sum is zero. The layer fits the bulk, and its average elastic strain along y vanishes. For positive β the half-planes lie on the bulk side, and both signs reverse.

Step 4: integrate over depth

If C falls monotonically from Cs to zero, then |C′| = −C′ and

  N = ∫₀^∞ ρ dx = (|β|/b) ∫₀^∞ (−C′) dx = |β| Cs / b.

N counts the lines met below unit length along y. It depends on the surface concentration and not on the shape or depth of the profile. A deeper profile with the same Cs spreads the same number of lines over a greater depth.

If C instead rises from Cs to one buried maximum Cp and then falls to zero, the two flanks need lines of opposite sign. Their numbers add:

  N = |β| [(Cp − Cs) + Cp] / b = |β| (2Cp − Cs) / b.

The difference between the numbers of the two signs is still |β|Cs/b.

Why the planes must stay flat

A linear gradient shows what premise 2 does. Let the misfit be gx with constant g, and consider the displacements

  uₓ = g(x² − y² − z²)/2,  u_y = gxy,  u_z = gxz.

The three normal strains all equal gx. The shear strains vanish; for instance, ∂uₓ/∂y + ∂u_y/∂x = −gy + gy = 0. The total strain equals the misfit, so the elastic strain is zero without any dislocation. The price is the term −g(y² + z²)/2 in uₓ, which bends the planes parallel to the surface. A plate with a linear gradient through its whole thickness, free to bend, can relax in this way. Premise 2 rules it out for a graded layer on a flat, undoped bulk.

What one array leaves behind

The lines along z do not relieve the misfit along z. The elastic strains after their action are ε_yy = 0 and ε_zz = −βC. For an isotropic solid with Young's modulus Y, Poisson's ratio ν and no stress normal to the surface, Hooke's law gives

  σ_zz = −YβC/(1 − ν²),  σ_yy = −νYβC/(1 − ν²).

Relief of the misfit along y thus leaves a stress along y when ν ≠ 0. A second array, with lines along y and the same b, removes the misfit along z. Exchanging y and z in the count of planes gives it the same density |βC′|/b, now measured on the x–z plane. Both arrays together remove both average stresses and have the line length 2|βC′|/b per unit volume.

Illustration: linearly graded phosphorus in silicon

Take the profile

  C(x) = Cs (1 − x/w) for 0 ≤ x ≤ w, and C = 0 for x > w,

with Cs = 3 × 10²⁰ cm⁻³ and w = 4000 nm. The model assumes a negative β with |β| = 10⁻²⁴ cm³ and a cubic lattice parameter a = 0.54 nm. The numbers below are therefore results of this model.

For the misfit component, the model assumes a (001) surface, lines along [110] and Burgers vectors of type (a/2)⟨101⟩. The in-plane direction perpendicular to the lines is [1,−1,0]/√2. The four vectors

  (a/2)[1,0,1],  (a/2)[1,0,−1],  (a/2)[0,−1,1],  (a/2)[0,−1,−1]

all have the same component along it:

  b = (a/2)(1/√2) = a/(2√2) = 0.191 nm.

In equal numbers, their components along the surface normal and along the lines average to zero, as premise 4 requires.

The misfit at the surface has the magnitude |β|Cs = 3.00 × 10⁻⁴. The gradient is constant, |C′| = Cs/w, so the density is the same throughout the graded layer:

  ρ = |β| Cs / (w b) = 3.93 × 10⁷ cm⁻².

Below x = w it is zero. Integration over the depth w gives

  N = ρw = |β| Cs / b = 1.57 × 10⁴ cm⁻¹,

which corresponds to an average spacing 1/N = 636 nm between lines projected onto the surface.

The count of planes confirms this number. Here b equals the spacing d₀ of the (2,−2,0) planes, so each line ends one plane. Over a length of 1 cm, the surface layer holds 15718 more planes than the bulk, while the first-order formula gives 15713 lines. The difference is the fraction |β|Cs of the full count, which is the error made by dropping the factor 1/(1 + βC)² in Step 2.